# Grand Energy at Fixed Electrode Potential: Two Derivations: a numerical check

```python
"""
Result under test: for an electrode with n excess electrons (charge q = -n)
and free energy A(n), the grand energy Omega(U) = min_n [A(n) + U n] obeys
    dOmega/dU = -q,   d2Omega/dU2 = -C(U),   C = dq/dU,
has its maximum at the potential of zero charge U0, and is the parabola
A(0) - C (U-U0)^2 / 2 when C is constant (locally otherwise).

Model, per surface cell: tight-binding square lattice with Fermi smearing,
plus a dielectric gap of capacitance C_H to a plane of countercharge.
N0 = electrons in the neutral cell, phi = sheet potential against the bulk
electrolyte, mu_band = chemical potential measured from the sheet potential.
Units: eV, V, elementary charges; capacitance in e/V.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, xlogy

hopping = 1.0          # eV
onsite = -3.0          # eV
smearing = 0.1         # eV, Fermi-Dirac width kT
lattice = 3.0          # angstrom
gap = 3.0              # angstrom
permittivity = 6.0     # relative
ring_sites = 120

area = (lattice * 1e-10) ** 2
C_H = permittivity * const.epsilon_0 * area / (gap * 1e-10) / const.e
to_microfarad = const.e / area * 100.0     # e/V per cell -> uF/cm^2

# The square lattice is separable: diagonalize one periodic ring.
ring = np.zeros((ring_sites, ring_sites))
for site in range(ring_sites):
    neighbour = (site + 1) % ring_sites
    ring[site, neighbour] = ring[neighbour, site] = -hopping
ring_levels = np.linalg.eigvalsh(ring)
levels = (onsite + ring_levels[:, None] + ring_levels[None, :]).ravel()


def band_number(mu_band):
    return 2.0 * np.mean(expit((mu_band - levels) / smearing))


def band_energies(mu_band):
    """Band energy and band free energy from the occupations."""
    x = (mu_band - levels) / smearing
    full, empty = expit(x), expit(-x)
    energy = 2.0 * np.mean(full * levels)
    entropy = -2.0 * np.mean(xlogy(full, full) + xlogy(empty, empty))
    return energy, energy - smearing * entropy


def mu_at_number(number):
    return brentq(lambda m: band_number(m) - number,
                  onsite - 12.0, onsite + 12.0, xtol=1e-13)


def free_energy(n, N0):
    """A(n) at fixed electron number."""
    return band_energies(mu_at_number(N0 + n))[1] + n**2 / (2.0 * C_H)


def omega_by_minimum(U, N0):
    """Grand energy from its definition, by numerical minimisation."""
    found = minimize_scalar(lambda n: free_energy(n, N0) + U * n,
                            bounds=(-N0 + 1e-9, 0.6), method="bounded",
                            options={"xatol": 1e-9})
    return found.fun


def solve_at_potential(U, N0):
    """Self-consistent charge and mu_band at fixed potential U."""
    phi = brentq(lambda p: p - (N0 - band_number(p - U)) / C_H,
                 -25.0, 25.0, xtol=1e-13)
    return N0 - band_number(phi - U), phi - U


def omega_at_potential(U, N0):
    q, mu_band = solve_at_potential(U, N0)
    return band_energies(mu_band)[1] + q**2 / (2.0 * C_H) - U * q


def quantum_capacitance(mu_band):
    x = (mu_band - levels) / smearing
    return 2.0 * np.mean(expit(x) * expit(-x)) / smearing


def capacitance(U, N0):
    """Series formula: gap and band capacitance."""
    C_Q = quantum_capacitance(solve_at_potential(U, N0)[1])
    return 1.0 / (1.0 / C_H + 1.0 / C_Q)


print(f"hopping {hopping:.1f} eV, on-site {onsite:.1f} eV")
print(f"smearing {smearing:.2f} eV, ring sites {ring_sites}")
print(f"lattice {lattice:.1f} A, gap {gap:.1f} A, eps_r {permittivity:.1f}")
print(f"C_H = {C_H:.5f} e/V = {C_H * to_microfarad:.2f} uF/cm^2")

# Constant capacitance: the minimum must be the exact parabola.
for shift in (-1.3, 0.7):
    ideal = minimize_scalar(lambda n: n**2 / (2.0 * C_H) + shift * n)
    assert abs(ideal.fun + C_H * shift**2 / 2.0) < 1e-10

nodes, weights = np.polynomial.legendre.leggauss(40)
parabola_error = {}
for N0 in (0.6, 0.05):
    U0 = -mu_at_number(N0)
    A0 = free_energy(0.0, N0)
    C0 = capacitance(U0, N0)
    C_Q0 = quantum_capacitance(-U0)
    print(f"--- N0 = {N0:.2f} electrons per cell")
    print(f"U0 = {U0:.4f} V, A(0) = {A0:.5f} eV")
    print(f"C_Q(U0) = {C_Q0:.5f} e/V")
    print(f"C(U0) = {C0:.5f} e/V = {C0 * to_microfarad:.2f} uF/cm^2")

    # The maximum lies at zero charge.
    top = minimize_scalar(lambda U: -omega_at_potential(U, N0),
                          bounds=(U0 - 1.5, U0 + 1.0), method="bounded",
                          options={"xatol": 1e-9})
    assert abs(top.x - U0) < 1e-5 and abs(-top.fun - A0) < 1e-9

    # Slope and curvature of the minimised grand energy.
    U, h = U0 + 0.3, 0.02
    w = [omega_by_minimum(U + k * h, N0) for k in (-2, -1, 0, 1, 2)]
    slope = (w[0] - 8 * w[1] + 8 * w[3] - w[4]) / (12 * h)
    curvature = (-w[0] + 16*w[1] - 30*w[2] + 16*w[3] - w[4]) / (12 * h**2)
    q = solve_at_potential(U, N0)[0]
    d = 1e-3
    dq_dU = (solve_at_potential(U + d, N0)[0]
             - solve_at_potential(U - d, N0)[0]) / (2 * d)
    assert abs(slope + q) < 1e-6
    assert abs(curvature + dq_dU) < 1e-5
    assert abs(dq_dU - capacitance(U, N0)) < 5e-6
    print(f"at U0+0.3 V: slope {slope:.6f} e, -q {-q:.6f} e")
    print(f"  curvature {curvature:.6f} e/V, -dq/dU {-dq_dU:.6f} e/V")

    # At fixed number, the derivative of A is minus the potential.
    dn = 1e-4
    dA_dn = (free_energy(-q + dn, N0) - free_energy(-q - dn, N0)) / (2 * dn)
    assert abs(dA_dn + U) < 1e-5

    # Double integral of the capacitance, and the bound on the parabola.
    for span in (-1.0, 1.0):
        U = U0 + span
        points = U0 + span * (nodes + 1.0) / 2.0
        C_points = np.array([capacitance(p, N0) for p in points])
        integral = span / 2.0 * np.sum(weights * (U - points) * C_points)
        direct = omega_by_minimum(U, N0) - A0
        assert abs(direct + integral) < 1e-7
        spread = max(np.max(np.abs(C_points - C0)),
                     abs(capacitance(U, N0) - C0))
        assert abs(direct + C0 * span**2 / 2) <= spread * span**2 / 2

    # Inverse transform recovers the fixed-number free energy.
    n_test = 0.03
    back = minimize_scalar(lambda U: U * n_test - omega_at_potential(U, N0),
                           bounds=(U0 - 2.0, U0 + 1.0), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(-back.fun - free_energy(n_test, N0)) < 1e-9

    print("U-U0 (V), q (e), C (e/V), Omega-A(0) (eV), parabola (eV)")
    for shift in (-1.0, -0.5, 0.5, 1.0, 2.0):
        U = U0 + shift
        q = solve_at_potential(U, N0)[0]
        direct = omega_by_minimum(U, N0)
        assert abs(direct - omega_at_potential(U, N0)) < 1e-9
        parabola = -C0 * shift**2 / 2.0
        parabola_error[N0, shift] = parabola / (direct - A0) - 1.0
        print(f"{shift:5.1f} {q:9.5f} {capacitance(U, N0):8.5f} "
              f"{direct - A0:9.5f} {parabola:9.5f}")
    for shift in (1.0, 2.0):
        print(f"parabola error at +{shift:.0f} V: "
              f"{100 * parabola_error[N0, shift]:.2f} %")

assert abs(parabola_error[0.6, 1.0]) < 0.03
assert parabola_error[0.05, 2.0] > 0.2

# Further checks on the well-filled band.
N0 = 0.6
U0 = -mu_at_number(N0)
A0 = free_energy(0.0, N0)
C0 = capacitance(U0, N0)
print("--- further results for N0 = 0.60")

# Stored energy and reservoir work.
shift = 0.5
n = -solve_at_potential(U0 + shift, N0)[0]
stored = free_energy(n, N0) - A0 + U0 * n
reservoir = shift * n
assert abs(stored / (C0 * shift**2 / 2) - 1) < 0.03
assert abs(reservoir / (-C0 * shift**2) - 1) < 0.03
print(f"at U0+0.5 V: stored part {stored:.5f} eV")
print(f"  reservoir part {reservoir:.5f} eV")
print(f"  sum {stored + reservoir:.5f} eV")

# Leading departure from the parabola is cubic.
h = 0.01
C_slope = (capacitance(U0 + h, N0) - capacitance(U0 - h, N0)) / (2 * h)
shift = 0.1
odd_part = (omega_by_minimum(U0 + shift, N0)
            - omega_by_minimum(U0 - shift, N0)) / 2
cubic = -C_slope * shift**3 / 6
assert abs(odd_part / cubic - 1) < 0.05
print(f"dC/dU at U0 = {C_slope:.6f} e/V^2")
print(f"odd part at 0.1 V: {odd_part:.4e} eV, cubic term {cubic:.4e} eV")

# Counting every electron in the reservoir term adds N0*U. This moves the
# vertex of the local parabola; the full curve has slope N > 0, so no maximum.
def omega_all_electrons(U):
    found = minimize_scalar(lambda N: free_energy(N - N0, N0) + U * N,
                            bounds=(1e-9, 1.2), method="bounded",
                            options={"xatol": 1e-9})
    return found.fun

h = 0.02
left, middle, right = [omega_all_electrons(U0 + k * h) for k in (-1, 0, 1)]
full_slope = (right - left) / (2 * h)
full_curvature = (right - 2 * middle + left) / h**2
vertex_shift = -full_slope / full_curvature
assert abs(full_slope - N0) < 1e-5
assert abs(vertex_shift / (N0 / C0) - 1) < 1e-3
print(f"all-electron count: slope at U0 {full_slope:.5f} e")
print(f"  vertex of local parabola at U0 + {vertex_shift:.3f} V")

# The chemical potential is the derivative of the free energy, not energy.
dN = 1e-4
upper = band_energies(mu_at_number(N0 + dN))
lower = band_energies(mu_at_number(N0 - dN))
energy_error = (upper[0] - lower[0]) / (2 * dN) + U0
free_error = (upper[1] - lower[1]) / (2 * dN) + U0
assert abs(free_error) < 1e-6 and abs(energy_error) > 1e-3
print(f"dE_band/dN - mu_band = {1000 * energy_error:.3f} meV")

print("PASS")
```

It prints:

```
hopping 1.0 eV, on-site -3.0 eV
smearing 0.10 eV, ring sites 120
lattice 3.0 A, gap 3.0 A, eps_r 6.0
C_H = 0.09947 e/V = 17.71 uF/cm^2
--- N0 = 0.60 electrons per cell
U0 = 4.0647 V, A(0) = -3.24201 eV
C_Q(U0) = 0.27937 e/V
C(U0) = 0.07335 e/V = 13.06 uF/cm^2
at U0+0.3 V: slope -0.021931 e, -q -0.021931 e
  curvature -0.072851 e/V, -dq/dU -0.072851 e/V
U-U0 (V), q (e), C (e/V), Omega-A(0) (eV), parabola (eV)
 -1.0  -0.07423  0.07514  -0.03697  -0.03668
 -0.5  -0.03689  0.07423  -0.00921  -0.00917
  0.5   0.03647  0.07252  -0.00913  -0.00917
  1.0   0.07253  0.07172  -0.03640  -0.03668
  2.0   0.14347  0.07019  -0.14453  -0.14671
parabola error at +1 V: 0.76 %
parabola error at +2 V: 1.51 %
--- N0 = 0.05 electrons per cell
U0 = 6.6987 V, A(0) = -0.34490 eV
C_Q(U0) = 0.15820 e/V
C(U0) = 0.06107 e/V = 10.87 uF/cm^2
at U0+0.3 V: slope -0.017982 e, -q -0.017982 e
  curvature -0.058344 e/V, -dq/dU -0.058344 e/V
U-U0 (V), q (e), C (e/V), Omega-A(0) (eV), parabola (eV)
 -1.0  -0.06246  0.06331  -0.03106  -0.03054
 -0.5  -0.03098  0.06257  -0.00772  -0.00763
  0.5   0.02926  0.05389  -0.00746  -0.00763
  1.0   0.04821  0.01450  -0.02767  -0.03054
  2.0   0.05000  0.00000  -0.07747  -0.12215
parabola error at +1 V: 10.36 %
parabola error at +2 V: 57.67 %
--- further results for N0 = 0.60
at U0+0.5 V: stored part 0.00910 eV
  reservoir part -0.01823 eV
  sum -0.00913 eV
dC/dU at U0 = -0.001702 e/V^2
odd part at 0.1 V: 2.8362e-07 eV, cubic term 2.8362e-07 eV
all-electron count: slope at U0 0.60000 e
  vertex of local parabola at U0 + 8.179 V
dE_band/dN - mu_band = 11.261 meV
PASS
```
